# Si/Al ratio from silicon-29 NMR line areas in aluminosilicate networks

A silicon-29 spectrum has five lines with 20, 40, 28, 10 and 2 percent of the total area. It contains no signal from aluminium, yet under conditions stated below it fixes the composition: 2.985 silicon atoms for each aluminium atom. The areas themselves are not fixed by that composition. On one and the same model network with Si/Al = 3, two arrangements of Al give 18.1 and 37.7 percent for the first line, and both spectra return the ratio 3.0000. So some combination of the areas must depend on the amount of Al and not on its arrangement.

## The network and the signal

The material is a network of tetrahedra, each with Si or Al at its centre and an oxygen at each of its four corners. Three structural assumptions are made:

1. Every oxygen joins exactly two different tetrahedra. The network is then fully bridged and fourfold: each tetrahedron has four links.
2. All aluminium belongs to this network.
3. No oxygen joins two Al, so Al-O-Al links are absent.

The symbol Q4(mAl) denotes a silicon with four bridging oxygens, of which $m$ lead to Al and $4-m$ lead to Si. Here $m$ counts links. If a silicon and an aluminium share two oxygens, that pair contributes two to $m$. Let $N_m$ be the number of Q4(mAl) silicon atoms and $I_m$ the area of their line, including its spinning sidebands. Peak heights will not do if the widths differ.

The fourth assumption concerns the measurement: $I_m=cN_m$, with the same constant $c$ for all lines. When this holds can be seen from the recovery of the magnetization $M_z$ along the field. With equilibrium value $M_0$ and relaxation time $T_1$,

$$\frac{dM_z}{dt}=\frac{M_0-M_z}{T_1}.$$

A 90-degree pulse sets $M_z=0$. After a delay $t$ the solution is

$$M_z(t)=M_0\left(1-e^{-t/T_1}\right),$$

and the next pulse turns this amount into signal, provided that the earlier transverse signal has died away. The factor in brackets is common to all lines if they share one $T_1$, and it is close to one for all of them if $t$ is several times the longest $T_1$. In the first case it drops out of a ratio of areas exactly, in the second only approximately: the slowest line is still 5 percent low at $t=3T_1$ and 0.7 percent low at $t=5T_1$.

The result to be derived is

$$R\equiv\frac{N_{\rm Si}}{N_{\rm Al}}=\frac{\sum_{m=0}^{4}I_m}{\sum_{m=0}^{4}\frac m4 I_m}=\frac{4}{\langle m\rangle},\qquad
\langle m\rangle=\frac{\sum_m mI_m}{\sum_m I_m}.$$

It is a ratio of atom numbers, not of masses.

## First derivation: count each link from both sides

Let $L$ be the number of Si-O-Al links in the finished network. Seen from silicon, each Q4(mAl) atom holds $m$ of them. No such link is counted twice, because it has one silicon end. Hence

$$L=\sum_m mN_m.$$

Seen from aluminium, there are $4N_{\rm Al}$ link ends. An Si-O-Al link uses one of them, and an Al-O-Al link would use two. If $L_{\rm AA}$ is the number of Al-O-Al links, then

$$4N_{\rm Al}=L+2L_{\rm AA}.$$

Assumption 3 sets $L_{\rm AA}=0$. Equating the two expressions for $L$ gives

$$4N_{\rm Al}=\sum_m mN_m,\qquad N_{\rm Al}=\sum_m\frac m4N_m.$$

The factor $1/4$ thus has a plain meaning: an aluminium atom is seen four times by silicon, so each sighting counts as a quarter of an atom. The number of silicon atoms is $N_{\rm Si}=\sum_m N_m$. Dividing, and inserting $N_m=I_m/c$,

$$\frac{N_{\rm Si}}{N_{\rm Al}}=\frac{\sum_m I_m/c}{\sum_m (m/4)I_m/c}=\frac{\sum_m I_m}{\sum_m (m/4)I_m}.$$

Dividing numerator and denominator by $\sum_m I_m$ turns the right side into $1/(\langle m\rangle/4)=4/\langle m\rangle$.

## Second derivation: build the network by substitution

Start from the same net of $N$ tetrahedra with silicon in every one of them. Follow the quantity

$$W=\sum_m mN_m$$

while silicon is replaced by aluminium, one site at a time, until the actual arrangement is reached. This is a device for counting and not a description of how the material forms.

At the start there is no Al, every silicon has $m=0$, and $W=0$. Now consider one replacement. The final arrangement has no two linked Al, so neither has any part of it. The site about to be filled therefore has four silicon link partners and no Al partner. Two things happen to $W$:

- The silicon that is removed had $m=0$, so its removal takes nothing from $W$.
- Each of the four links of the new Al raises by one the value of $m$ of the silicon at its other end. Together they add four.

Each step thus gives $\Delta W=4$ and lowers the number of silicon atoms by one. After $N_{\rm Al}$ steps,

$$W=4N_{\rm Al},\qquad N_{\rm Si}=N-N_{\rm Al}.$$

The order of the steps plays no part, because the argument holds for any order. Therefore

$$\langle m\rangle=\frac{W}{N_{\rm Si}}=\frac{4N_{\rm Al}}{N_{\rm Si}},\qquad
\frac{N_{\rm Si}}{N_{\rm Al}}=\frac4{\langle m\rangle}.$$

This is the same result, with $I_m=cN_m$ used to obtain $\langle m\rangle$ from the areas.

The second road shows why the arrangement drops out. A new Al may add its four units to four silicon atoms with $m=0$, or to four that already have Al neighbours. The areas then change differently, but the sum $W$ changes by four in both cases.

The two arrangements mentioned at the beginning illustrate this. They lie on a periodic diamond net of 3456 tetrahedra, 864 of them Al. The net has two sublattices of 1728 sites, and every link joins one to the other. In the first arrangement Al is placed on randomly chosen sites that have no Al neighbour. In the second, Al fills half of one sublattice at random. The 864 silicon atoms left on that sublattice have no Al neighbours. They are one third of all 2592 silicon atoms. The other two thirds have, on average, half of their four partners replaced, hence a mean of two. The overall mean is

$$\langle m\rangle=\tfrac13\cdot0+\tfrac23\cdot2=\tfrac43,$$

which gives $R=3$. The large first line of 37.7 percent comes mostly from the untouched third. A disordered fourfold net, made by exchanging link ends, has yet another set of areas (16.7, 43.8, 30.1, 8.3 and 1.2 percent) and also returns 3.0000.

## What each derivation assumes

Both derivations need the proportionality of area and number, and neither needs a random or binomial distribution of Al. They differ in what they ask of the structure.

The first looks at the finished network alone. It needs the number of links on Al, and it uses the value four there and nowhere else. Nothing in it requires silicon to have four links, as long as all silicon atoms are included and their $m$ is known.

The second needs more: Al must sit on sites of a fourfold net that could equally hold Si. In return it follows the effect of each atom, and it shows where avoidance enters. Suppose that the site to be filled already has $k$ links to Al. Removing its silicon takes $k$ from $W$, and the new Al adds one for each of its $4-k$ links to silicon:

$$\Delta W=-k+(4-k)=4-2k.$$

Each Al-O-Al link is met once in the sum over steps, namely when its second end is filled. So $\sum k=L_{\rm AA}$ and $W=4N_{\rm Al}-2L_{\rm AA}$, in agreement with the first count.

The first derivation extends directly to aluminium with other numbers of links. Let $z$ be the mean number of links per Al, and $a$ the fraction of these link ends that lead to another Al. The number of ends that lead to silicon is $z(1-a)N_{\rm Al}$, and it must equal $\sum_m mN_m=\langle m\rangle N_{\rm Si}$. Hence

$$R=\frac{z(1-a)}{\langle m\rangle},\qquad
\frac{4/\langle m\rangle}{R}=\frac{4}{z(1-a)}.$$

The second expression is the factor by which the simple formula misses the true ratio. Al-O-Al links make the simple result too large, since they hide Al from silicon. Extra links from Al to Si make it too small.

A severe case is Al placed without any avoidance. On a large net, a link end on Al then leads to another Al with probability equal to the Al fraction, $a=1/(1+R)$. With $z=4$ the simple formula gives

$$\frac{R}{1-a}=R\,\frac{1+R}{R}=1+R.$$

It returns the true ratio plus one. For 200 random placements with $R=3$ on the disordered net, the mean result was 3.995, where 4 is expected for a large net. The spectrum by itself does not announce the error.

Three further faults were tried on the disordered net:

- Giving 50 of the 864 Al a fifth link to silicon raises $z$ to 4.058 and lowers the simple result from 3 to 2.957.
- Adding 45 Al atoms without links lowers the true overall ratio to 2.851. The formula still gives 3.000, because it sees the network alone.
- Cutting 25 Si-O-Si links, with one oxygen added at each cut, leaves 50 nonbridging oxygens. With $m$ correctly assigned the ratio remains 3. If each nonbridging oxygen is read as a link to Al, the result is 2.957. This equals the value for five-linked Al because both faults add 50 to the apparent sum $\sum_m mN_m$.

## Two limits

Since no silicon can have $m>4$, the mean obeys $\langle m\rangle\le4$, and therefore $R\ge1$. Equality requires every silicon to have $m=4$. All links are then Si-O-Al, and the two elements alternate along every closed ring of tetrahedra. That is possible only if every ring has an even number of members. The diamond net meets this condition: with Al on one whole sublattice the formula gives 1.0000. The disordered net was found to contain odd rings, so it cannot reach $R=1$ without Al-O-Al links. Avoidance thus sets a lower bound of one, and the topology of the net may set a higher one.

In the opposite limit Al is so dilute that no silicon has two links to it. Then $I_2=I_3=I_4=0$ and

$$R=\frac{4(I_0+I_1)}{I_1}.$$

At fixed total area, $dR/R=-dI_1/I_1$. If the three absent lines are set to zero, the relative error of the ratio is thus that of one weak line. If they are fitted as well, their errors enter $\sum_m mI_m$ with the weights 2, 3 and 4 and make the error of the ratio larger. In both cases the method loses precision as $R$ grows, if the absolute area errors stay the same.

## The example in numbers

For the areas given at the start, normalized to one,

$$\langle m\rangle=0(0.20)+1(0.40)+2(0.28)+3(0.10)+4(0.02)=1.34,$$

$$R=\frac4{1.34}=2.985.$$

The share of Al among the tetrahedra is $1/(1+R)=25.1$ percent. Each tetrahedron owns half of its four oxygens, so the units are SiO$_2$, which is neutral, and AlO$_2$, which carries charge $-1$. If one Na$^+$ balances each Al, the oxides Na$_2$O, Al$_2$O$_3$ and SiO$_2$ occur in the amounts $\tfrac12:\tfrac12:R$. Their sum is $1+R$, which gives 12.5, 12.5 and 74.9 mol%.

To see how area errors act, write $S=\sum_m I_m$ and $M=\sum_m mI_m$, so that $R=4S/M$ and $\langle m\rangle=M/S$. Changing one area $I_k$ changes $S$ at the rate one and $M$ at the rate $k$. By the quotient rule,

$$\frac{\partial R}{\partial I_k}=\frac4M-\frac{4Sk}{M^2}
=\frac{4S}{M}\left(\frac1S-\frac kM\right)
=\frac RS\left(1-\frac{k}{\langle m\rangle}\right).$$

A line with $k$ near the mean has little influence. To first order, adding one percent of the total area to the line $m=1$ raises $R$ by 0.008, whereas adding it to the line $m=4$ lowers $R$ by 0.059. The smallest line has the greatest leverage here. For independent errors of equal standard deviation $\sigma$,

$$\sigma_R=\sigma\left[\sum_k\left(\frac{\partial R}{\partial I_k}\right)^2\right]^{1/2}.$$

With $\sigma$ equal to one percent of the total area this gives $\sigma_R=0.078$, or 2.6 percent of $R$. Random sampling of the areas gives the same value to two figures.

## Beside a real glass

The composition lies in the regime of a sodium aluminosilicate glass with one Na per Al and Si/Al near 3. The areas are round model values, and so are the sizes of the faults considered now. In each case the measured areas are held fixed and the true ratio is inferred from them.

If 5 percent of the link ends on Al lead to Al, then $R=0.95\times2.985=2.836$. If instead 5 percent of the Al atoms have no links, $z=3.8$ and the overall ratio is again 2.836. If 5 percent have five links to silicon, $z=4.05$ and $R=4.05/1.34=3.022$. If there are 0.02 nonbridging oxygens per silicon, each misread as a link to Al, the true mean is $1.32$ and $R=3.030$. A nonbridging oxygen can also shift the line by about as much as two Al neighbours; if each is misread as two links, the true mean is $1.30$ and $R=3.077$.

For unequal relaxation, take a delay of 60 s, with $T_1=40$ s for $m=0$ and 20 s for the other lines. The signal factors are 0.777 and 0.950. Dividing each area by its factor gives

$$R=4\,\frac{0.20/0.777+0.80/0.950}{1.34/0.950}=3.12,$$

a rise of 4.5 percent. Relaxation times in real glasses can be much longer than these, depending on paramagnetic impurities. The delay must then be lengthened accordingly.

The largest effect in this example is line overlap. Each further Al neighbour moves the silicon line by roughly 5 ppm to less negative shift, while disorder broadens each line in a glass to the order of 10 ppm. The model spectrum has these values, with the line $m=0$ at $-108$ ppm. It was refitted with five lines of the correct width and nonnegative areas, but with all assumed positions wrong by the same amount:

- An error of $+1$ ppm gives $R=3.47$, a change of $+16$ percent.
- An error of $-1$ ppm gives $R=2.61$, a change of $-13$ percent.

The size follows from the centroid of the spectrum. For line spacing $s$ and first position $p_0$, the centroid is $p_0+s\langle m\rangle$. Suppose that the fit keeps the centroid although its positions are displaced by $\delta$. The fitted mean $\langle m\rangle'$ then obeys

$$p_0+\delta+s\langle m\rangle'=p_0+s\langle m\rangle,\qquad
\langle m\rangle'=\langle m\rangle-\frac{\delta}{s}.$$

For $\delta=\pm1$ ppm and $s=5$ ppm the mean becomes 1.14 or 1.54, and $R$ becomes 3.51 or 2.60. The fits lie close to these estimates; they differ because the fit does not hold the centroid fixed. The largest misfit is 1.3 percent of the peak height for $+1$ ppm and 0.6 percent for $-1$ ppm, so with noise of a few percent of the peak height the fault would be hard to see by eye.

This settles how the formula can be used. Where the lines are resolved, as they can be in well-ordered crystalline frameworks, it measures the Si/Al ratio of the network, provided that the four assumptions hold and each line belongs to one known $m$. Resolution alone does not ensure this. Inequivalent tetrahedral sites can be displaced from each other by about one spacing, and silicon with an OH group falls near the line of the next higher $m$. If a third of the silicon atoms were displaced by one spacing toward higher $m$, the apparent mean would rise from $4/3$ to $5/3$ and a true ratio of 3 would be read as 2.40. In a glass whose composition is known from chemical analysis, it is better turned round. With $z$ known, the balance gives

$$a=1-\frac{R\langle m\rangle}{z},$$

which is a measure of Al-O-Al links. In the example, however, a share of 5 percent shifts the inferred ratio by less than a position error of 1 ppm does. By the centroid estimate, a position error of about 0.3 ppm already has the same effect as that share. With noise of a few percent of the peak height, such a share therefore cannot be established from this spectrum unless the line positions are known to well below 0.3 ppm or are constrained by other data. The numerical output below lists the values for the model networks, the worked example and the fits.

## Computed results

```
NETWORK TESTS
tetrahedra 3456, Al 864, Si 2592
areas m=0..4 in %, true Si/Al, formula Si/Al:
 diamond, avoidance: 18.1 41.7 30.0 9.1 1.1; 3.0000, 3.0000
 diamond, one sublattice: 37.7 15.9 25.6 17.0 3.8; 3.0000, 3.0000
 disordered, avoidance: 16.7 43.8 30.1 8.3 1.2; 3.0000, 3.0000
alternating diamond net: formula Si/Al 1.0000
double-cover parts: diamond 2, disordered 1
random Al: true 3.0000, formula mean 3.9954
 mean Al-to-Al end fraction 0.2490
five-linked Al: z 4.0579, true 3.0000, formula 2.9572
unlinked Al: z 3.8020, true 2.8515, formula 3.0000
cut links: NBO per Si 0.0193, true 3.0000, misread 2.9572
WORKED EXAMPLE
areas m=0..4: 20.0 40.0 28.0 10.0 2.0 %
mean m 1.3400
Si/Al 2.9851
Al share of tetrahedra 25.09 %
Na2O, Al2O3, SiO2: 12.55, 12.55, 74.91 mol%
change of Si/Al per +1% of total area, m=0..4:
 +0.0299 +0.0076 -0.0147 -0.0370 -0.0593
area error 1.0 % of total each: Si/Al error 0.0777
 same from random sampling 0.0780
NEGLECTED EFFECTS: corrected Si/Al, change in %
 5% of Al link ends go to Al: 2.8358, -5.00
 5% of Al have five links: 3.0224, +1.25
 5% of Al have no links: 2.8358, -5.00
 0.02 NBO per Si read as Al: 3.0303, +1.52
 unequal T1 corrected: 3.1183, +4.46
pulse delay 60 s; T1 40 s (m=0), 20 s (m>0)
 signal factors 0.7769, 0.9502
LINE OVERLAP: m=0 at -108 ppm, spacing 5 ppm, full width 10 ppm
 position error -1 ppm: Si/Al 2.6102, change -12.6 %
  largest misfit 0.59 % of peak; areas 13.2 39.4 31.5 13.0 3.0 %
 position error +0 ppm: Si/Al 2.9851, change +0.0 %
  largest misfit 0.00 % of peak; areas 20.0 40.0 28.0 10.0 2.0 %
 position error +1 ppm: Si/Al 3.4655, change +16.1 %
  largest misfit 1.31 % of peak; areas 28.2 37.9 25.2 6.9 1.5 %
```
